# Molecular terms of two ground-term oxygen atoms from the Wigner-Witmer rules: a program that tests the result

```python
"""
Result under test: two O atoms in the term 3P (2p4, L=1, S=1) give 18 molecular
terms without spin-orbit coupling, and their degeneracies add up to 81.
Symbols: S total spin, Lambda = |axial orbital momentum|, g/u inversion parity,
+/- reflection parity of Sigma terms, R distance between the nuclei.
The counting rule is compared with an explicit classification of determinants
and with ab initio eigenstates in the 2p space of the two atoms.
"""
from collections import Counter
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, block_diag
from scipy.sparse import csr_matrix
from pyscf import gto, ao2mo
from pyscf.scf.hf import dot_eri_dm

HARTREE_MEV = 1000 * const.physical_constants["Hartree energy in eV"][0]


def counting_rule(L, twice_spin):
    """Terms of two like atoms in the same term, from exchange symmetry."""
    terms = Counter()
    for S in range(twice_spin + 1):
        even, odd = ("g", "u") if S % 2 == 0 else ("u", "g")
        terms[(2 * S + 1, 0, even, "+")] += L + 1
        if L:
            terms[(2 * S + 1, 0, odd, "-")] += L
        for lam in range(1, 2 * L + 1):
            n = 2 * L + 1 - lam
            terms[(2 * S + 1, lam, even, "")] += (n + 1) // 2
            if n // 2:
                terms[(2 * S + 1, lam, odd, "")] += n // 2
    return terms


def degeneracy(term):
    return term[0] * (2 if term[1] else 1)


class PairSpace:
    """All determinants of n electrons in px,py,pz of atom A and of atom B.
    Spin-orbital index = 2*orbital + spin; orbitals 0-2 on A, 3-5 on B."""

    def __init__(self, n_electrons):
        self.dets = list(combinations(range(12), n_electrons))
        self.index = {d: i for i, d in enumerate(self.dets)}
        self.size = len(self.dets)
        self.hops = {(k, l): self.hop(k, l) for k in range(12) for l in range(12)}
        sx = np.array([[0, 1], [1, 0]]) / 2
        sy = np.array([[0, -1j], [1j, 0]]) / 2
        sz = np.diag([0.5, -0.5])
        levi = np.zeros((3, 3, 3))
        for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
            levi[a, b, c], levi[a, c, b] = 1, -1
        momenta = [-1j * levi[a] for a in range(3)]
        on_atom = [np.diag([1.0, 0.0]), np.diag([0.0, 1.0])]
        both = np.eye(2)

        def spin_sq(where):
            return self.square_sum([np.kron(np.kron(where, np.eye(3)), s)
                                    for s in (sx, sy, sz)])

        def orb_sq(where):
            return self.square_sum([np.kron(np.kron(where, m), np.eye(2))
                                    for m in momenta])

        self.atom_spin_sq = [spin_sq(w) for w in on_atom]
        self.atom_orb_sq = [orb_sq(w) for w in on_atom]
        self.spin_sq, self.orb_sq = spin_sq(both), orb_sq(both)
        self.axial_sq = self.square_sum(
            [np.kron(np.kron(both, momenta[2]), np.eye(2))])
        self.number_a = self.one_body(np.kron(on_atom[0], np.eye(6))).toarray().real
        self.inversion = self.signed_map([3, 4, 5, 0, 1, 2], [-1] * 6)
        self.reflection = self.signed_map(range(6), [1, -1, 1, 1, -1, 1])

    def hop(self, k, l):
        """Matrix of (create k)(annihilate l) with fermion signs."""
        rows, cols, vals = [], [], []
        for j, det in enumerate(self.dets):
            if l not in det:
                continue
            rest = [q for q in det if q != l]
            if k in rest:
                continue
            moves = det.index(l) + sum(q < k for q in rest)
            rows.append(self.index[tuple(sorted(rest + [k]))])
            cols.append(j)
            vals.append((-1.0) ** moves)
        return csr_matrix((vals, (rows, cols)), shape=(self.size, self.size))

    def one_body(self, matrix):
        total = csr_matrix((self.size, self.size), dtype=complex)
        for k, l in zip(*np.nonzero(matrix)):
            total = total + matrix[k, l] * self.hops[(int(k), int(l))]
        return total

    def square_sum(self, matrices):
        ops = [self.one_body(m) for m in matrices]
        result = sum((o @ o).toarray() for o in ops)
        assert np.abs(result.imag).max() < 1e-12
        return result.real

    def signed_map(self, image, sign):
        """Many-electron form of a signed permutation of the orbitals."""
        image = list(image)
        op = np.zeros((self.size, self.size))
        for j, det in enumerate(self.dets):
            new = [2 * image[q // 2] + q % 2 for q in det]
            factor = np.prod([sign[q // 2] for q in det])
            swaps = sum(a > b for a, b in combinations(new, 2))
            op[self.index[tuple(sorted(new))], j] = factor * (-1) ** swaps
        return op

    def atomic_term_pair(self, n_atom, L, twice_spin):
        """Orthonormal basis of the space with both atoms in the same term."""
        one = np.eye(self.size)
        spin = twice_spin / 2
        parts = [self.number_a - n_atom * one]
        parts += [x - spin * (spin + 1) * one for x in self.atom_spin_sq]
        parts += [x - L * (L + 1) * one for x in self.atom_orb_sq]
        values, vectors = eigh(sum(p @ p for p in parts))
        return vectors[:, values < 1e-8]

    def classify(self, basis):
        """Split a symmetry-closed space into blocks labelled by term symbol."""
        operators = [self.spin_sq, self.axial_sq, self.inversion, self.reflection]
        small = [basis.T @ o @ basis for o in operators]
        mix = sum(w * o for w, o in zip((1, 10, 1000, 10000), small))
        vectors = eigh(mix)[1]
        values = np.array([np.sum(vectors * (o @ vectors), axis=0) for o in small]).T
        assert np.abs(values - np.rint(values)).max() < 1e-5
        columns = {}
        for i, (s2, l2, inv, ref) in enumerate(np.rint(values)):
            mult = int(round(np.sqrt(1 + 4 * s2)))
            lam = int(round(np.sqrt(l2)))
            mirror = "" if lam else ("+" if ref > 0 else "-")
            key = (mult, lam, "g" if inv > 0 else "u", mirror)
            columns.setdefault(key, []).append(i)
        return {k: basis @ vectors[:, c] for k, c in columns.items()}


def census(blocks):
    result = Counter()
    for term, block in blocks.items():
        assert block.shape[1] % degeneracy(term) == 0
        result[term] = block.shape[1] // degeneracy(term)
    return result


# ---- explicit determinants against the counting rule ----
space = PairSpace(8)
product = space.atomic_term_pair(4, 1, 2)
assert product.shape[1] == 81
found = census(space.classify(product))
rule = counting_rule(1, 2)
assert found == rule
n_terms = sum(found.values())
n_states = sum(degeneracy(t) * c for t, c in found.items())
assert n_terms == 18 and n_states == 81

singlet_d = space.atomic_term_pair(4, 2, 0)
assert singlet_d.shape[1] == 25
census_d = census(space.classify(singlet_d))
assert census_d == counting_rule(2, 0)
odd_space = PairSpace(2)
doublet_p = odd_space.atomic_term_pair(1, 1, 1)
assert doublet_p.shape[1] == 36
census_p = census(odd_space.classify(doublet_p))
assert census_p == counting_rule(1, 1)

# inversion equals (-1)^(S + coupled atomic L) in the 81-state space;
# the polynomial below takes the values 1, -1, 1 at 0, 2, 6
def alternating(op):
    one = np.eye(len(op))
    return one - op @ (6 * one - op) / 4

spin81, orb81, inv81 = [product.T @ o @ product
                        for o in (space.spin_sq, space.orb_sq, space.inversion)]
parity_error = np.abs(inv81 - alternating(spin81) @ alternating(orb81)).max()
assert parity_error < 1e-9
# filled 1s and 2s shells on both atoms: exchange of the centres
closed_shell_sign = np.linalg.det(np.kron([[0, 1], [1, 0]], np.eye(4)))
assert abs(closed_shell_sign - 1) < 1e-12

# ---- ab initio pair of oxygen atoms ----
def sp_basis(name):
    """Only s and p functions enter the occupied orbitals of a spherical atom."""
    return {"O": [b for b in gto.basis.load(name, "O") if b[0] <= 1]}


def atom_orbitals(basis):
    """Restricted Hartree-Fock with 4/3 electrons in each 2p orbital."""
    mol = gto.M(atom="O 0 0 0", basis=basis, verbose=0)
    overlap = mol.intor("int1e_ovlp")
    hcore = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    eri = mol.intor("int2e", aosym="s8")
    kinds = [lab[2][-1] + lab[3] for lab in mol.ao_labels(fmt=None)]
    groups = [[i for i, k in enumerate(kinds) if k == name]
              for name in ("s", "px", "py", "pz")]
    occupation = np.array([2, 2, 4 / 3, 4 / 3, 4 / 3])
    density = np.zeros_like(overlap)
    change = 1.0
    for _ in range(300):
        coulomb, exchange = dot_eri_dm(eri, density, hermi=1)
        fock = hcore + coulomb - exchange / 2
        orbitals = np.zeros((len(kinds), 5))
        position = 0
        for group, count in zip(groups, (2, 1, 1, 1)):
            sub = np.ix_(group, group)
            vec = eigh(fock[sub], overlap[sub])[1][:, :count]
            for v in vec.T:
                orbitals[group, position] = v * np.sign(v[np.argmax(np.abs(v))])
                position += 1
        new = (orbitals * occupation) @ orbitals.T
        change = np.abs(new - density).max()
        density = 0.5 * density + 0.5 * new
        if change < 1e-10:
            break
    assert change < 1e-8
    return orbitals


def orthonormal(vectors, overlap):
    values, u = eigh(vectors.T @ overlap @ vectors)
    return vectors @ (u / np.sqrt(values)) @ u.T


excitations = [space.hops[(2 * p, 2 * q)] + space.hops[(2 * p + 1, 2 * q + 1)]
               for p in range(6) for q in range(6)]
flat = np.array([e.toarray().ravel() for e in excitations])


def pair_hamiltonian(distance, basis, orbitals):
    """Full Hamiltonian in the 2p space; 1s and 2s frozen; distance in angstrom."""
    half = distance / 2
    mol = gto.M(atom=[["O", (0, 0, -half)], ["O", (0, 0, half)]],
                basis=basis, unit="Angstrom", verbose=0)
    overlap = mol.intor("int1e_ovlp")
    hcore = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    eri = mol.intor("int2e", aosym="s8")
    core = orthonormal(block_diag(orbitals[:, :2], orbitals[:, :2]), overlap)
    valence = block_diag(orbitals[:, 2:], orbitals[:, 2:])
    valence = valence - core @ (core.T @ overlap @ valence)
    valence = orthonormal(valence, overlap)
    density = 2 * core @ core.T
    coulomb, exchange = dot_eri_dm(eri, density, hermi=1)
    field = coulomb - exchange / 2
    constant = mol.energy_nuc() + np.sum(density * (hcore + field / 2))
    one = valence.T @ (hcore + field) @ valence
    two = ao2mo.kernel(eri, valence, compact=False).reshape(6, 6, 6, 6)
    one = one - 0.5 * np.einsum("pqqs->ps", two)
    ham = (one.ravel() @ flat).reshape(space.size, space.size)
    dressed = (two.reshape(36, 36) @ flat).reshape(36, space.size, space.size)
    for e, x in zip(excitations, dressed):
        ham += 0.5 * (e @ x)
    ham += constant * np.eye(space.size)
    assert np.abs(ham - ham.T).max() < 1e-8
    return (ham + ham.T) / 2


def term_levels(ham, vectors, zero):
    """Energy of every term in meV relative to the separated atoms."""
    levels = {}
    blocks = space.classify(vectors)
    for term, block in blocks.items():
        energy = np.linalg.eigvalsh(block.T @ ham @ block)
        energy = energy.reshape(-1, degeneracy(term))
        assert np.ptp(energy, axis=1).max() < 1e-7
        for copy, e in enumerate(energy.mean(axis=1)):
            levels[term + (copy + 1,)] = (e - zero) * HARTREE_MEV
    return levels, census(blocks)


R_FAR, R_TABLE, R_BOND = 50.0, 3.0, 1.2
tables = {}
for name in ("aug-cc-pvtz", "aug-cc-pvqz"):
    basis = sp_basis(name)
    orbitals = atom_orbitals(basis)
    far = np.linalg.eigvalsh(pair_hamiltonian(R_FAR, basis, orbitals))
    zero = far[:81].mean()
    ham = pair_hamiltonian(R_TABLE, basis, orbitals)
    energies, states = eigh(ham)
    tables[name], near_census = term_levels(ham, states[:, :81], zero)
    assert near_census == rule
levels = tables["aug-cc-pvqz"]
basis_shift = max(abs(levels[k] - tables["aug-cc-pvtz"][k]) for k in levels)

far_mev = (far - far[0]) * HARTREE_MEV
lowest_group = int(np.sum(far_mev < 1.0))
next_gap = far_mev[lowest_group]
next_group = int(np.sum(np.abs(far_mev - next_gap) < 1.0))
assert lowest_group == 81 and next_group == 90
gap_near = (energies[81] - energies[80]) * HARTREE_MEV

spreads = {R_TABLE: (energies[80] - energies[0]) * HARTREE_MEV}
for distance in (4.0, 6.0, 10.0, 20.0):
    e = np.linalg.eigvalsh(pair_hamiltonian(distance, basis, orbitals))
    spreads[distance] = (e[80] - e[0]) * HARTREE_MEV
assert gap_near > spreads[R_TABLE]
assert basis_shift < 0.05 * spreads[R_TABLE]
# quadrupole-quadrupole splitting falls as the inverse fifth power of distance
power = np.log2(spreads[10.0] / spreads[20.0])
assert abs(power - 5) < 0.05

bond_energy, bond_states = eigh(pair_hamiltonian(R_BOND, basis, orbitals))
ground = census(space.classify(bond_states[:, :3]))
assert ground == Counter({(3, 0, "g", "-"): 1})
assert (bond_energy[3] - bond_energy[2]) * HARTREE_MEV > 1

# ---- size of neglected effects in an oxygen plasma (rough inputs) ----
temperature, pressure_torr = 500.0, 1.0
fine_mev = np.array([0.0, 20.0, 28.0])
kt_mev = 1000 * const.k * temperature / const.e
weights = np.array([5, 3, 1]) * np.exp(-fine_mev / kt_mev)
density = pressure_torr * const.torr / (const.k * temperature)
spacing_nm = density ** (-1 / 3) * 1e9


def symbol(term):
    return f"{term[0]}{('Sigma', 'Pi', 'Delta')[term[1]]}_{term[2]}{term[3]}"


print("Product states of two 3P atoms:", product.shape[1])
for mult in (1, 3, 5):
    chosen = {t: c for t, c in found.items() if t[0] == mult}
    print(f"Multiplicity {mult}: terms {sum(chosen.values())}, states",
          sum(degeneracy(t) * c for t, c in chosen.items()))
print(f"Total: terms {n_terms}, states {n_states}")
print(f"Check 1D+1D: terms {sum(census_d.values())}, states {singlet_d.shape[1]}")
print(f"Check 2P+2P: terms {sum(census_p.values())}, states {doublet_p.shape[1]}")
print(f"Largest error of the inversion rule: {parity_error:.1e}")
print(f"Terms at R = {R_TABLE:.1f} angstrom, energy from separated atoms:")
for key, value in sorted(levels.items(), key=lambda item: item[1]):
    print(f"  {symbol(key):10s} copy {key[4]} degeneracy {degeneracy(key):2d}"
          f" energy {value:8.2f} meV")
print(f"Largest shift, triple- to quadruple-zeta s,p basis: {basis_shift:.3f} meV")
print(f"States in lowest group at {R_FAR:.0f} angstrom: {lowest_group}")
print(f"States in next group (3P+1D): {next_group}")
print(f"Gap to next group at {R_FAR:.0f} angstrom: {next_gap / 1000:.3f} eV")
print(f"Gap above the 81 states at {R_TABLE:.0f} angstrom: {gap_near / 1000:.3f} eV")
for distance, spread in spreads.items():
    print(f"Spread of the 81 states at {distance:4.1f} angstrom: {spread:.4f} meV")
print(f"Inverse power of R from 10 and 20 angstrom: {power:.3f}")
print(f"Lowest term at {R_BOND:.1f} angstrom: {symbol(next(iter(ground)))}")
print(f"Share of the 81 states in that term: {3 / n_states:.4f}")
print(f"Rough fine-structure energies J=1, J=0: {fine_mev[1]:.0f}, {fine_mev[2]:.0f} meV")
print(f"Gas temperature: {temperature:.0f} K; thermal energy: {kt_mev:.1f} meV")
print(f"J=2 population: {weights[0] / weights.sum():.3f}; without splitting: {5 / 9:.3f}")
print(f"Effective pair weight with fine structure: {weights.sum() ** 2:.1f}")
print(f"Pressure: {pressure_torr:.0f} Torr; mean particle spacing: {spacing_nm:.1f} nm")
print("all good")
```

Output:

```
Product states of two 3P atoms: 81
Multiplicity 1: terms 6, states 9
Multiplicity 3: terms 6, states 27
Multiplicity 5: terms 6, states 45
Total: terms 18, states 81
Check 1D+1D: terms 15, states 25
Check 2P+2P: terms 12, states 36
Largest error of the inversion rule: 5.0e-15
Terms at R = 3.0 angstrom, energy from separated atoms:
  5Pi_g      copy 1 degeneracy 10 energy   -19.86 meV
  3Pi_u      copy 1 degeneracy  6 energy    -6.56 meV
  1Sigma_u-  copy 1 degeneracy  1 energy    -1.19 meV
  1Pi_g      copy 1 degeneracy  2 energy     0.17 meV
  3Sigma_g-  copy 1 degeneracy  3 energy     1.58 meV
  1Delta_g   copy 1 degeneracy  2 energy     4.06 meV
  1Sigma_g+  copy 1 degeneracy  1 energy     4.43 meV
  5Sigma_u-  copy 1 degeneracy  5 energy     7.30 meV
  3Delta_u   copy 1 degeneracy  6 energy     7.77 meV
  3Sigma_u+  copy 1 degeneracy  3 energy     8.00 meV
  5Pi_u      copy 1 degeneracy 10 energy    13.41 meV
  5Sigma_g+  copy 1 degeneracy  5 energy    15.21 meV
  5Delta_g   copy 1 degeneracy 10 energy    15.30 meV
  3Pi_g      copy 1 degeneracy  6 energy    16.56 meV
  1Pi_u      copy 1 degeneracy  2 energy    18.14 meV
  5Sigma_g+  copy 2 degeneracy  5 energy    57.42 meV
  3Sigma_u+  copy 2 degeneracy  3 energy    57.48 meV
  1Sigma_g+  copy 2 degeneracy  1 energy    57.53 meV
Largest shift, triple- to quadruple-zeta s,p basis: 1.327 meV
States in lowest group at 50 angstrom: 81
States in next group (3P+1D): 90
Gap to next group at 50 angstrom: 2.052 eV
Gap above the 81 states at 3 angstrom: 1.968 eV
Spread of the 81 states at  3.0 angstrom: 77.3842 meV
Spread of the 81 states at  4.0 angstrom: 14.4303 meV
Spread of the 81 states at  6.0 angstrom: 1.8088 meV
Spread of the 81 states at 10.0 angstrom: 0.1405 meV
Spread of the 81 states at 20.0 angstrom: 0.0044 meV
Inverse power of R from 10 and 20 angstrom: 5.000
Lowest term at 1.2 angstrom: 3Sigma_g-
Share of the 81 states in that term: 0.0370
Rough fine-structure energies J=1, J=0: 20, 28 meV
Gas temperature: 500 K; thermal energy: 43.1 meV
J=2 population: 0.675; without splitting: 0.556
Effective pair weight with fine structure: 54.9
Pressure: 1 Torr; mean particle spacing: 37.3 nm
all good
```
